# Sputter-Yield Errors from the Variance Between Projectile Histories: a numerical check

```python
"""Monte Carlo sputter yield: error from variance between projectile histories.

Result under test: if N is the number of atoms emitted by one projectile, n
independent histories give mean(N) with standard error sqrt(var(N)/n).
Counting emitted atoms as independent Poisson events gives sqrt(mean(N)/n).
The squared ratio is the Fano factor F = var(N)/mean(N), which may be above
or below one.  If histories share a random target state, the variance of the
state-dependent yield must be added and does not fall with n.

Model: binary collisions, universal screened potential, structureless lead,
planar surface barrier.  Lengths are in nm and energies in eV.
The yield is not converged in the free path and the disc radius tied to it:
at fixed density, halving the path gives about 1.6 atoms/ion at 500 eV and
doubling it about 7.4.  The printed errors are statistical only and leave
out this dependence, which the erosion rate and layer fluence share.
Index 0 denotes a moving argon projectile, index 1 a moving lead atom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# Inputs: rough typical material values and round process values.
ION_ENERGY = 500.0
LOW_ENERGY = 50.0
BINDING = 2.0
ALTERED_BINDING = 4.0
DENSITY = 11.3                     # g/cm3
CURRENT = 0.10                     # mA/cm2
CHARGE = np.array([18.0, 82.0])
MASS = np.array([39.95, 207.2])    # atomic mass units

BOHR = const.value("Bohr radius") * 1e9
HARTREE = const.value("Hartree energy in eV")
COULOMB = HARTREE * BOHR          # e^2/(4 pi epsilon_0), eV nm
ATOM_DENSITY = DENSITY * 1e-24 / (MASS[1] * const.atomic_mass)
# g/cm3 = 1e3 kg/m3 = 1e-24 kg/nm3
PATH = ATOM_DENSITY ** (-1.0 / 3.0)
MAX_IMPACT = PATH / np.sqrt(np.pi)
SCREEN = 0.8854 * BOHR / (CHARGE**0.23 + CHARGE[1]**0.23)
REDUCED_PER_EV = (SCREEN * MASS[1] / (MASS + MASS[1])
                  / (CHARGE * CHARGE[1] * COULOMB))
TRANSFER_MAX = 4 * MASS * MASS[1] / (MASS + MASS[1])**2
MASS_RATIO = MASS[1] / MASS

# Electronic friction: energy loss per nm is FRICTION * sqrt(energy).
# It is charged over a full free path before the escape test, so departing
# atoms are slowed in vacuum too.  Friction confined to the solid would give
# a yield of about 1.4 to 1.5 atoms/ion.
SPEED_PER_ROOT_EV = np.sqrt(
    2 / HARTREE / (MASS * const.atomic_mass / const.m_e))
FRICTION = (ATOM_DENSITY * 8 * np.pi * COULOMB * BOHR
            * CHARGE**(7 / 6) * CHARGE[1]
            / (CHARGE**(2 / 3) + CHARGE[1]**(2 / 3))**1.5
            * SPEED_PER_ROOT_EV)

AMPLITUDES = (0.1818, 0.5099, 0.2802, 0.02817)
DECAYS = (3.2, 0.9423, 0.4029, 0.2016)


def screening(x):
    return sum(c * np.exp(-d * x) for c, d in zip(AMPLITUDES, DECAYS))


def screening_slope(x):
    return sum(-c * d * np.exp(-d * x) for c, d in zip(AMPLITUDES, DECAYS))


def closest_approach(eps, b):
    """Outer turning point in screening lengths, by bisection."""
    eps, b = np.broadcast_arrays(eps, b)
    low = np.full(eps.shape, 1e-6)
    high = np.full(eps.shape, 200.0)
    for _ in range(65):
        mid = 0.5 * (low + high)
        allowed = 1 - screening(mid) / (eps * mid) - (b / mid)**2 > 0
        high = np.where(allowed, mid, high)
        low = np.where(allowed, low, mid)
    return high


def half_angle_sine_squared(eps, b):
    """sin^2 of half the centre-of-mass deflection, by quadrature."""
    turning = closest_approach(eps, b)
    nodes, weights = np.polynomial.legendre.leggauss(64)
    angle = (nodes + 1) * np.pi / 4
    u = np.cos(angle)
    x = turning[..., None] / u
    radial = (1 - screening(x) / (x * eps[..., None])
              - (b[..., None] / x)**2)
    integral = np.sum(weights * np.pi / 4 * np.sin(angle)
                      / np.sqrt(np.maximum(radial, 1e-30)), axis=-1)
    theta = np.pi - 2 * b / turning * integral
    return np.clip(np.sin(theta / 2)**2, 0, 1)


LOG_EPS = np.linspace(np.log(5e-7), np.log(5e-3), 81)
IMPACTS = np.linspace(0, 22, 89)
EPS_MESH, IMPACT_MESH = np.meshgrid(np.exp(LOG_EPS), IMPACTS, indexing="ij")
TABLE = half_angle_sine_squared(EPS_MESH, IMPACT_MESH).ravel()
LOG_STEP = LOG_EPS[1] - LOG_EPS[0]
IMPACT_STEP = IMPACTS[1] - IMPACTS[0]
assert BINDING * REDUCED_PER_EV.min() > np.exp(LOG_EPS[0])
assert ION_ENERGY * REDUCED_PER_EV.max() < np.exp(LOG_EPS[-1])
assert MAX_IMPACT / SCREEN.min() < IMPACTS[-1]


def deflection(eps, b):
    """Bilinear interpolation of the scattering table."""
    row = (np.log(eps) - LOG_EPS[0]) / LOG_STEP
    col = b / IMPACT_STEP
    i, j = row.astype(int), col.astype(int)
    row, col = row - i, col - j
    k = i * IMPACTS.size + j
    first = TABLE[k] * (1 - col) + TABLE[k + 1] * col
    k = k + IMPACTS.size
    second = TABLE[k] * (1 - col) + TABLE[k + 1] * col
    return first * (1 - row) + second * row


def cascade_block(energy, barrier, rng, electronic):
    """Follow all particles; only depth and normal direction are needed."""
    n = barrier.size
    hist = np.arange(n)
    e = np.full(n, energy)
    z = -PATH * rng.random(n)
    mu = np.ones(n)
    kind = np.zeros(n, dtype=int)
    emitted, stopped = [], []
    while hist.size:
        if electronic:
            e = e - FRICTION[kind] * np.sqrt(e) * PATH
            keep = e > barrier[hist]
            stopped.append(z[(kind == 0) & ~keep])
            hist, e, z, mu, kind = (q[keep] for q in (hist, e, z, mu, kind))
        z = z + PATH * mu
        outside = z < 0
        leaves = outside & ((kind == 0) | (e * mu**2 > barrier[hist]))
        emitted.append(hist[leaves & (kind == 1)])
        mu = np.where(outside, -mu, mu)
        z = np.abs(z)
        keep = ~leaves
        hist, e, z, mu, kind = (q[keep] for q in (hist, e, z, mu, kind))

        impact = MAX_IMPACT * np.sqrt(rng.random(hist.size))
        s2 = deflection(e * REDUCED_PER_EV[kind], impact / SCREEN[kind])
        transfer = TRANSFER_MAX[kind] * s2 * e
        side = (np.sqrt(np.maximum(0, 1 - mu**2))
                * np.cos(2 * np.pi * rng.random(hist.size)))
        recoil_mu = np.sqrt(s2) * mu + np.sqrt(np.maximum(0, 1 - s2)) * side
        remaining = e - transfer
        limit = barrier[hist]
        go, recoil = remaining > limit, transfer > limit
        stopped.append(z[(kind == 0) & ~go])
        momentum = (np.sqrt(e) * mu
                    - np.sqrt(MASS_RATIO[kind] * transfer) * recoil_mu)
        new_mu = momentum[go] / np.sqrt(remaining[go])
        assert np.all(np.abs(new_mu) < 1 + 1e-9)
        mu = np.clip(np.concatenate((new_mu, recoil_mu[recoil])), -1, 1)
        e = np.concatenate((remaining[go], transfer[recoil]))
        z = np.concatenate((z[go], z[recoil]))
        kind = np.concatenate((kind[go], np.ones(recoil.sum(), dtype=int)))
        hist = np.concatenate((hist[go], hist[recoil]))
    return np.concatenate(emitted), np.concatenate(stopped)


def simulate(n, energy, barrier, seed, electronic=False):
    """Return counts per history, emission labels and stopping depths."""
    rng = np.random.default_rng(seed)
    barrier = np.broadcast_to(np.asarray(barrier, dtype=float), (n,))
    labels, depths = [], []
    for start in range(0, n, 400):
        part = barrier[start:start + 400]
        found, depth = cascade_block(energy, part, rng, electronic)
        labels.append(found + start)
        depths.append(depth)
    labels = np.concatenate(labels)
    return np.bincount(labels, minlength=n), labels, np.concatenate(depths)


def standard_error(counts):
    return counts.std(ddof=1) / np.sqrt(counts.size)


def fano(counts):
    return counts.var(ddof=1) / counts.mean()


def fano_error(counts, seed):
    """Bootstrap error, drawing complete histories."""
    rng = np.random.default_rng(seed)
    values = [fano(counts[rng.integers(counts.size, size=counts.size)])
              for _ in range(300)]
    return np.std(values, ddof=1)


# Check one tabulated deflection by integrating the relative trajectory.
test_eps = ION_ENERGY * REDUCED_PER_EV[0]
test_impact_nm = 0.05
test_b = test_impact_nm / SCREEN[0]


def relative_motion(time, state):
    x, y, vx, vy = state
    r = np.hypot(x, y)
    force = (screening(r) / r - screening_slope(r)) / r
    return [vx, vy, force * x / r, force * y / r]


speed = np.sqrt(2 * test_eps)
orbit = solve_ivp(relative_motion, (0, 200 / speed),
                  [-100, test_b, speed, 0], rtol=1e-9, atol=1e-11)
angle_orbit = np.arctan2(abs(orbit.y[3, -1]), orbit.y[2, -1])
angle_table = 2 * np.arcsin(np.sqrt(
    deflection(np.array([test_eps]), np.array([test_b]))[0]))
assert abs(np.sin(angle_orbit / 2)**2 - np.sin(angle_table / 2)**2) < 3e-3

# One run predicts the error; separate short runs reveal actual scatter.
counts, labels, depths = simulate(2400, ION_ENERGY, BINDING, 101)
n_hist = counts.size
yield_mean = counts.mean()
history_error = standard_error(counts)
poisson_error = np.sqrt(yield_mean / n_hist)
fano_value = fano(counts)
fano_uncertainty = fano_error(counts, 102)
assert fano_value - 1 > 4 * fano_uncertainty

n_runs, run_size = 200, 32
repeat = simulate(n_runs * run_size, ION_ENERGY, BINDING, 202)[0]
runs = repeat.reshape(n_runs, run_size)
run_means = runs.mean(axis=1)
actual_scatter = run_means.std(ddof=1)
predicted_scatter = counts.std(ddof=1) / np.sqrt(run_size)
poisson_scatter = np.sqrt(yield_mean / run_size)
# The scatter of 200 runs has about 5 percent sampling error.
assert abs(actual_scatter / predicted_scatter - 1) < 0.20
assert (abs(actual_scatter - predicted_scatter)
        < abs(actual_scatter - poisson_scatter))
assert (abs(repeat.mean() - yield_mean)
        < 4 * np.hypot(history_error, standard_error(repeat)))

run_errors = runs.std(axis=1, ddof=1) / np.sqrt(run_size)
distance = np.abs(run_means - yield_mean)
coverage_history = np.mean(distance < 1.96 * run_errors)
coverage_poisson = np.mean(distance < 1.96 * np.sqrt(run_means / run_size))
# Short skewed samples may cover somewhat less than 95 percent.
assert coverage_history > 0.86 and coverage_history > coverage_poisson

# Explicit ordered pairs of emitted atoms against the sample variance.
subset_size = 300
subset_labels = labels[labels < subset_size]
same = np.sum(subset_labels[:, None] == subset_labels[None, :])
same_pairs = same - subset_labels.size
cross_pairs = subset_labels.size**2 - same
same_rate = same_pairs / subset_size
cross_rate = cross_pairs / (subset_size * (subset_size - 1))
pair_variance = subset_labels.size / subset_size + same_rate - cross_rate
subset_variance = counts[:subset_size].var(ddof=1)
assert np.isclose(pair_variance, subset_variance, rtol=1e-11)

# A tally of at most one event per history must be narrower than Poisson.
emit_probability = np.mean(counts > 0)
emit_scatter = (runs > 0).mean(axis=1).std(ddof=1)
emit_predicted = np.sqrt(emit_probability * (1 - emit_probability) / run_size)
emit_poisson = np.sqrt(emit_probability / run_size)
assert abs(emit_scatter / emit_predicted - 1) < 0.20
assert emit_scatter < emit_poisson

# Scatter of the variance estimate from separate runs and fourth moment.
fourth = np.mean((counts - yield_mean)**4)
variance = counts.var(ddof=1)
variance_scatter = runs.var(axis=1, ddof=1).std(ddof=1)
variance_predicted = np.sqrt(
    (fourth - variance**2 * (run_size - 3) / (run_size - 1)) / run_size)
# Fourth moments converge slowly, so this comparison is less precise.
assert abs(variance_scatter / variance_predicted - 1) < 0.35

# Each run shares one randomly chosen surface state.
altered = simulate(1600, ION_ENERGY, ALTERED_BINDING, 303)[0]
state_rng = np.random.default_rng(304)
shared_runs, shared_size = 120, 40
states = state_rng.choice([BINDING, ALTERED_BINDING], size=shared_runs)
shared = simulate(shared_runs * shared_size, ION_ENERGY,
                  np.repeat(states, shared_size), 305)[0]
shared = shared.reshape(shared_runs, shared_size)
shared_actual = shared.mean(axis=1).var(ddof=1)
shared_within = shared.var(axis=1, ddof=1).mean() / shared_size
shared_predicted = ((yield_mean - altered.mean())**2 / 4
                    + (variance + altered.var(ddof=1)) / (2 * shared_size))
# Finite numbers of runs and uncertain reference yields limit precision.
assert abs(shared_actual / shared_predicted - 1) < 0.45
assert shared_actual > 1.5 * shared_within

low_counts = simulate(4000, LOW_ENERGY, BINDING, 404)[0]
electronic = simulate(1600, ION_ENERGY, BINDING, 505, electronic=True)[0]
target_error = 0.01
needed_history = fano_value / (yield_mean * target_error**2)
needed_poisson = 1 / (yield_mean * target_error**2)
ion_flux = CURRENT * 1e-3 / const.e / 1e14       # ions/(nm2 s)
erosion_per_yield = ion_flux / ATOM_DENSITY
head_on = closest_approach(np.array(10 * REDUCED_PER_EV[1]),
                           np.array(0.0)) * SCREEN[1]
# Argon gives up its energy at smaller depths than where it stops, and some
# backscatters.  Allowing for both gives about 1 eV/atom, three times more
# than spreading the full ion energy over the stopping-depth sphere.
mean_depth = depths.mean()
spike_energy = ION_ENERGY / (ATOM_DENSITY * 4 * np.pi * mean_depth**3 / 3)
thermal_energy = 3 * const.k * 600 / const.e
layer_fluence = ATOM_DENSITY**(2 / 3) / yield_mean


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ar ion energy", ION_ENERGY, "eV")
show("Pb surface binding, rough input", BINDING, "eV")
show("Pb density, rough input", DENSITY, "g/cm3")
show("Pb atom density", ATOM_DENSITY, "atoms/nm3")
show("free path", PATH, "nm")
show("maximum impact parameter", MAX_IMPACT, "nm")
show("test impact parameter", test_impact_nm, "nm")
show("deflection from table", np.degrees(angle_table), "degrees")
show("deflection from trajectory", np.degrees(angle_orbit), "degrees")
show("histories in main run", n_hist)
show("emitted atoms in main run", counts.sum(), digits=6)
show("sum of squared counts", np.sum(counts**2), digits=7)
show("yield", yield_mean, "atoms/ion")
show("variance between histories", variance, "(atoms/ion)^2")
show("history standard error", history_error, "atoms/ion")
show("Poisson standard error", poisson_error, "atoms/ion")
show("Fano factor", fano_value)
show("Fano bootstrap error", fano_uncertainty, digits=2)
show("true/Poisson error estimate", np.sqrt(fano_value))
show("largest count in one history", counts.max())
show("zero-emission fraction", np.mean(counts == 0))
show("Poisson zero fraction", np.exp(-yield_mean))
print(f"repeat runs: {n_runs} runs of {run_size} histories")
show("actual scatter of run yields", actual_scatter, "atoms/ion")
show("history prediction of scatter", predicted_scatter, "atoms/ion")
show("Poisson prediction of scatter", poisson_scatter, "atoms/ion")
show("history 95% interval coverage", 100 * coverage_history, "%")
show("Poisson 95% interval coverage", 100 * coverage_poisson, "%")
show("same-history pairs per history, 300 histories", same_rate)
show("cross-history pair rate, 300 histories", cross_rate)
show("variance from pairs, 300 histories", pair_variance)
show("emitting-history scatter", emit_scatter)
show("emitting-history prediction", emit_predicted)
show("emitting-history Poisson value", emit_poisson)
show("scatter of variance estimates", variance_scatter)
show("fourth-moment prediction", variance_predicted)
show("histories for 1% error", needed_history)
show("Poisson histories for 1% error", needed_poisson)
show("altered surface binding", ALTERED_BINDING, "eV")
show("yield at altered binding", altered.mean(), "atoms/ion")
show("altered-yield standard error", standard_error(altered), "atoms/ion")
print(f"shared-state runs: {shared_runs} runs of {shared_size} histories")
show("shared-state variance, actual", shared_actual)
show("shared-state variance, predicted", shared_predicted)
show("within-run variance estimate", shared_within)
print(f"{LOW_ENERGY:.0f} eV yield: {low_counts.mean():.4f} +/- "
      f"{standard_error(low_counts):.4f} atoms/ion")
print(f"{LOW_ENERGY:.0f} eV Fano factor: {fano(low_counts):.3f} +/- "
      f"{fano_error(low_counts, 405):.3f}")
print(f"yield with electronic loss, vacuum included: {electronic.mean():.3f} +/- "
      f"{standard_error(electronic):.3f} atoms/ion")
show("Fano factor with electronic loss, vacuum included", fano(electronic))
show("ion current density", CURRENT, "mA/cm2")
print(f"erosion rate (statistical error only): {erosion_per_yield * yield_mean:.4f} +/- "
      f"{erosion_per_yield * history_error:.4f} nm/s")
show("Pb-Pb head-on distance at 10 eV", float(head_on), "nm")
show("mean Ar stopping depth", mean_depth, "nm")
show("ion energy over stopping-depth sphere", spike_energy, "eV/atom", 2)
show("3kT at 600 K", thermal_energy, "eV/atom", 2)
show("fluence removing one layer", layer_fluence, "ions/nm2")
print("every check passed")
```

It prints:

```
Ar ion energy: 500 eV
Pb surface binding, rough input: 2 eV
Pb density, rough input: 11.3 g/cm3
Pb atom density: 32.84 atoms/nm3
free path: 0.3123 nm
maximum impact parameter: 0.1762 nm
test impact parameter: 0.05 nm
deflection from table: 92.81 degrees
deflection from trajectory: 92.81 degrees
histories in main run: 2400
emitted atoms in main run: 9301
sum of squared counts: 57103
yield: 3.875 atoms/ion
variance between histories: 8.778 (atoms/ion)^2
history standard error: 0.06048 atoms/ion
Poisson standard error: 0.04018 atoms/ion
Fano factor: 2.265
Fano bootstrap error: 0.055
true/Poisson error estimate: 1.505
largest count in one history: 15
zero-emission fraction: 0.1271
Poisson zero fraction: 0.02075
repeat runs: 200 runs of 32 histories
actual scatter of run yields: 0.5169 atoms/ion
history prediction of scatter: 0.5237 atoms/ion
Poisson prediction of scatter: 0.348 atoms/ion
history 95% interval coverage: 95 %
Poisson 95% interval coverage: 76.5 %
same-history pairs per history, 300 histories: 17.49
cross-history pair rate, 300 histories: 13.3
variance from pairs, 300 histories: 7.84
emitting-history scatter: 0.0562
emitting-history prediction: 0.05888
emitting-history Poisson value: 0.1652
scatter of variance estimates: 1.962
fourth-moment prediction: 2.125
histories for 1% error: 5844
Poisson histories for 1% error: 2580
altered surface binding: 4 eV
yield at altered binding: 1.593 atoms/ion
altered-yield standard error: 0.03962 atoms/ion
shared-state runs: 120 runs of 40 histories
shared-state variance, actual: 1.436
shared-state variance, predicted: 1.444
within-run variance estimate: 0.145
50 eV yield: 0.4630 +/- 0.0100 atoms/ion
50 eV Fano factor: 0.857 +/- 0.017
yield with electronic loss, vacuum included: 1.212 +/- 0.035 atoms/ion
Fano factor with electronic loss, vacuum included: 1.595
ion current density: 0.1 mA/cm2
erosion rate (statistical error only): 0.7365 +/- 0.0115 nm/s
Pb-Pb head-on distance at 10 eV: 0.232 nm
mean Ar stopping depth: 2.31 nm
ion energy over stopping-depth sphere: 0.29 eV/atom
3kT at 600 K: 0.16 eV/atom
fluence removing one layer: 2.646 ions/nm2
every check passed
```
